# Odd and even trap chains: coherent transmission at the trap level

A simulation of a conducting trap path through a thin oxide has to settle one thing early: may the transmission be evaluated at a single energy, the trap level, or must it be integrated over energy? At that single energy a coherent uniform chain gives one answer for every odd number of traps and another for every even number. If the real path is warm, biased or irregular, a calculation at one energy can exaggerate the difference between odd and even.

The statement to be proved concerns $N$ identical traps with level $\varepsilon_0$ and real nearest-neighbour hopping $t\neq0$. The end traps couple to two electrodes with the same energy-independent width $\Gamma$. At electron energy $E=\varepsilon_0$,

$$T_{\rm odd}=1,\qquad T_{\rm even}=\left(\frac{4\Gamma t}{4t^2+\Gamma^2}\right)^2 .$$

Here "on resonance" means aligned with the level of a bare trap. An isolated even chain has no eigenstate there. Electrons are independent and keep their phase. I write $x=E-\varepsilon_0$ and $g=\Gamma/2$; the zero-bias, zero-temperature conductance is $(2e^2/h)T$, spin included.

## One trap

Each electrode is a semi-infinite row of sites with hopping $-t_L$, where $t_L>0$. Its band is $E_L=-2t_L\cos k$, with $E_L$ measured from the band centre. For $0<k<\pi$ the wave $e^{ikn}$ travels to the right. A bond $v$ joins each electrode to the trap, whose amplitude is $c$.

On the left the wave is $e^{ikn}+re^{-ikn}$, with the last electrode site at $n=0$. The equation at that site is

$$E_L(1+r)=-t_L(e^{-ik}+re^{ik})+vc .$$

Inserting $E_L=-t_L(e^{ik}+e^{-ik})$ and cancelling equal terms leaves $-t_Le^{ik}-rt_Le^{-ik}=vc$, so

$$r=-e^{2ik}-\frac{v}{t_L}e^{ik}c .$$

On the right the first electrode site has amplitude $\tau$ and the next has $\tau e^{ik}$. Its equation, $E_L\tau=vc-t_L\tau e^{ik}$, gives $\tau=-(v/t_L)e^{ik}c$.

The trap equation is $xc=v(1+r)+v\tau$. Substituting both results,

$$(x-2\Sigma)c=s,\qquad \Sigma=-\frac{v^2}{t_L}e^{ik},\qquad s=v(1-e^{2ik}).$$

Each electrode contributes one self-energy $\Sigma$. Split it into a level shift and a loss, $\Sigma=\delta-ig$:

$$\Gamma=2g=\frac{2v^2\sin k}{t_L},\qquad \delta=-g\cot k .$$

The two electrodes have the same velocity, so $T=|\tau|^2=(v/t_L)^2|c|^2$. Because $|1-e^{2ik}|=2\sin k$, the prefactor is $(v/t_L)^2|s|^2=(2v^2\sin k/t_L)^2=\Gamma^2$. Hence

$$T=\frac{\Gamma^2}{|x-2\Sigma|^2}.$$

The wide-band assumption is $\delta=0$ and constant $\Gamma$, which holds near the middle of a broad band. Then $T=\Gamma^2/(x^2+\Gamma^2)$.

**Limits.** At $x=0$ this is unity however weak the contacts are: a smaller $\Gamma$ narrows the line without lowering its top. For $|x|\gg\Gamma$ it falls as $\Gamma^2/x^2$, as expected for two weak contacts in series through a detuned level.

## Two traps

The electrode equations do not change; each end trap now carries one $\Sigma$:

$$(x-\Sigma)c_1-tc_2=s,\qquad (x-\Sigma)c_2-tc_1=0 .$$

The second equation gives $c_1=(x-\Sigma)c_2/t$. Putting this into the first gives $c_2=ts/[(x-\Sigma)^2-t^2]$, so

$$T=\frac{\Gamma^2t^2}{|(x-\Sigma)^2-t^2|^2}.$$

With $\Sigma=-ig$ and $x=0$, the bracket is $(ig)^2-t^2=-(t^2+g^2)$ and

$$T=\left(\frac{2gt}{t^2+g^2}\right)^2=\left(\frac{2r_c}{1+r_c^2}\right)^2,\qquad r_c=\frac{\Gamma}{2|t|}.$$

Multiplying numerator and denominator of the first bracket by 4 gives the form $4\Gamma t/(4t^2+\Gamma^2)$.

**Limits.** For weak contacts $T\to(\Gamma/t)^2$: the pair has split into levels at $\pm t$, and the electron passes between them. For strong contacts $T\to16t^2/\Gamma^2$: each trap has merged with its electrode, and the bond $t$ is the bottleneck. The formula is unchanged under $r_c\to1/r_c$. Since $(1+r_c^2)-2r_c=(1-r_c)^2\geq0$, it reaches unity at $r_c=1$ and nowhere else.

## Any number of traps

For $N$ traps the amplitudes obey $Mc=s\,(1,0,\dots,0)^T$. The matrix $M$ has $x$ on the diagonal, $-t$ beside it, and an extra $-\Sigma$ at each end. By Cramer's rule, $c_N$ is $s$ times the cofactor of the top right corner, divided by $D=\det M$. Removing the first row and last column leaves a triangular matrix with $-t$ on its diagonal, so the cofactor is $(-1)^{N+1}(-t)^{N-1}=t^{N-1}$. Therefore

$$T=\frac{\Gamma^2t^{2N-2}}{|D|^2}.$$

Let $P_n$ be the determinant for $n$ isolated traps. Expansion along the last row gives

$$P_n=xP_{n-1}-t^2P_{n-2},\qquad P_0=1,\quad P_{-1}=0 .$$

A determinant is linear in each diagonal element. Taking $-\Sigma$ from one end removes that trap from the remaining determinant; taking it from both removes both. Thus

$$D=P_N-2\Sigma P_{N-1}+\Sigma^2P_{N-2}.$$

For $N=1$ this is $x-2\Sigma$, as found above. In the wide-band case

$$D=P_N+2igP_{N-1}-g^2P_{N-2}.$$

At $x=0$ the recurrence becomes $P_n=-t^2P_{n-2}$. Starting from $P_{-1}=0$ and $P_0=1$, it gives

$$P_{\rm odd}=0,\qquad P_{2m}=(-1)^mt^{2m}.$$

For odd $N$ both $P_N$ and $P_{N-2}$ vanish. The middle term remains, $|D|=2g|t|^{N-1}=\Gamma|t|^{N-1}$, and $T=1$.

For even $N=2m$ the middle term vanishes. The outer terms have $P_N=(-1)^mt^N$ and $P_{N-2}=-(-1)^mt^{N-2}$, so they add:

$$D=(-1)^mt^{N-2}(t^2+g^2),\qquad T=\frac{4g^2t^{2N-2}}{t^{2N-4}(t^2+g^2)^2}=\left(\frac{2gt}{t^2+g^2}\right)^2 .$$

All powers that contain $N$ cancel, which proves the statement. As a numerical test, the site equations with explicit electrodes were solved at the band centre for $N=1$ to 13, $t=1$ and $-0.7$, and $\Gamma=0.15$, 1.1, 2 and 5 in common units. The transmissions agreed with the two laws within $10^{-9}$.

**Unequal contacts.** With half-widths $g_L,g_R$ the prefactor becomes $4g_Lg_R$, and $D=P_N+i(g_L+g_R)P_{N-1}-g_Lg_RP_{N-2}$. The same substitutions give

$$T_{\rm odd}=\frac{4g_Lg_R}{(g_L+g_R)^2},\qquad T_{\rm even}=\frac{4g_Lg_Rt^2}{(t^2+g_Lg_R)^2}.$$

Length still drops out, but odd chains now fall below unity. Equal coupling is needed for perfect odd transmission.

## Away from the trap level

To find where the even chain does resonate, take the equal wide-band case and form

$$|D|^2=(P_N-g^2P_{N-2})^2+4g^2P_{N-1}^2 .$$

With $S=P_N+g^2P_{N-2}$, the first square is $S^2-4g^2P_NP_{N-2}$, so

$$|D|^2=S^2+4g^2W_N,\qquad W_N=P_{N-1}^2-P_NP_{N-2}.$$

The recurrence fixes $W_N$:

$$W_{n+1}=P_n^2-(xP_n-t^2P_{n-1})P_{n-1}=P_n(P_n-xP_{n-1})+t^2P_{n-1}^2=t^2W_n,$$

where the last step uses $P_n-xP_{n-1}=-t^2P_{n-2}$. Since $W_1=1$, $W_N=t^{2N-2}$ and

$$T(E)=\frac{1}{1+\left[S/(2gt^{N-1})\right]^2}.$$

So $T\leq1$, with unity where $S=0$. Eliminating $P_N$ gives

$$S=xP_{N-1}-(t^2-g^2)P_{N-2}.$$

For $g<|t|$ and $N\geq2$ this is the determinant of an isolated chain whose last bond is $\sqrt{t^2-g^2}$. Its eigenvalues are real. They are also distinct: once the first amplitude is chosen, the site equations fix all the others, so each eigenvalue has one eigenvector, while a symmetric matrix has $N$ independent ones. There are therefore $N$ energies of perfect transmission. At $x=0$, $S$ vanishes for odd $N$; for even $N$ its size is $|t|^{N-2}(t^2-g^2)\neq0$.

**Limit.** For $N=2$, $S=x^2-t^2+g^2$ and the peaks lie at $\pm\sqrt{t^2-g^2}$. They approach the isolated levels $\pm t$ for weak contacts and merge at zero when $g=|t|$, the matching condition found earlier.

## Why length drops out

The isolated chain has levels $2t\cos\theta_q$, $\theta_q=q\pi/(N+1)$, and normalized amplitudes $\sqrt{2/(N+1)}\sin(j\theta_q)$ on trap $j$. Near the centre of a long chain $\sin\theta_q\approx1$, so neighbouring levels are $2\pi|t|/(N+1)$ apart.

To first order in weak coupling, the contacts add $-ig$ times the total weight on the two end traps, $4/(N+1)$. The full width is minus twice the imaginary part, $8g/(N+1)=4\Gamma/(N+1)$. Hence

$$\frac{\text{width}}{\text{spacing}}=\frac{2\Gamma}{\pi|t|}.$$

With weak contacts, a longer chain has narrower levels near the centre, and they are closer by the same factor. For strong contacts this width formula fails, but the powers of $t$ in the determinant still cancel. An odd chain has a level at $x=0$; an even chain has $x=0$ midway between two levels. A test with $N=40$ and 80, $t=1$ and $\Gamma=0.02$ found this ratio within 1% in the complex eigenvalues of the coupled chain.

## Numbers for a path in thin SiO2

Take rough values: trap spacing $a=0.5$ nm, $t=0.15$ eV and $\Gamma=0.10$ eV. Counting one spacing to each electrode, three traps span 2.0 nm and four span 2.5 nm. The coupling ratio is $r_c=0.10/0.30=1/3$, so

$$T_{\rm even}=\left(\frac{2/3}{1+1/9}\right)^2=0.6^2=0.36 .$$

With $2e^2/h=77.48$ µS, three traps conduct 77.5 µS (12.9 kΩ) and four conduct $0.36\times77.48=27.9$ µS (35.9 kΩ). Adding a fifth trap at fixed $t$ and $\Gamma$ restores 77.5 µS.

The unit peaks for $N=3$ are at 0 and $\pm0.206$ eV. For $N=4$ they are at $\pm0.089$ and $\pm0.239$ eV, so the four-trap path also conducts perfectly, but at other energies.

**Temperature.** At finite temperature the electrical conductance is $2e^2/h$ times the average of $T(E)$ with weight $1/[4k_BT_e\cosh^2(x/2k_BT_e)]$, where $T_e$ is the temperature and the Fermi level sits at $\varepsilon_0$. At 300 K the mean transmission is 0.74 for $N=3$ and 0.50 for $N=4$; at 398 K it is 0.67 and 0.54. For $N=15$ and 16 at 300 K both are 0.59, and parity has gone.

The common value can be derived. With $x=2t\cos\theta$, the recurrence is solved by $P_n=t^n\sin[(n+1)\theta]/\sin\theta$. Near $\theta=\pi/2$, $\sin(N\theta\pm\theta)\approx\pm\cos N\theta$, so $S\approx t^N(1-r_c^2)\cos N\theta$ and

$$T\approx\frac{1}{1+A^2\cos^2N\theta},\qquad A=\frac{1-r_c^2}{2r_c}.$$

When the thermal window is wider than one oscillation, as it is for $N=15$ at 300 K, its smooth weight nearly averages over the phase $\phi=N\theta$. With $u=\tan\phi$,

$$\bar T=\int_{-\infty}^{\infty}\frac{du}{\pi}\,\frac{1}{u^2+1+A^2}=\frac{1}{\sqrt{1+A^2}}=\frac{2r_c}{1+r_c^2}=0.60 .$$

This is the square root of the even-chain value, and close to the computed 0.59. The derivation also needs the window to be narrow compared with the chain's band: for $N=100$ and 101 the mean is still 0.59 at 300 K, and 0.60 at 77 K. A calculation that integrates over energy thus loses its dependence on parity for long warm chains, while one at the trap level keeps it at any length.

**Bias.** With a uniform field and zero temperature, $I/V$ at 0.1 V is 0.81 and 0.41 of $2e^2/h$ for three and four traps. At 1 V it is 0.081 and 0.046. The fields are then 5 and 4 MV/cm, and neighbouring levels differ by 0.25 and 0.20 eV, more than $t$. The bias window also extends beyond the chain's levels. With the same 1 V window but no field along the path, both chains give 0.28, so the difference left at 1 V appears only with the field.

**Geometry.** For a 3 eV barrier and tunnelling mass $0.5m$, the decay constant $\sqrt{2(0.5m)(3\,\mathrm{eV})}/\hbar$ is 6.3 nm$^{-1}$, a factor 0.043 per spacing. Barrier times this factor is 0.13 eV, the scale of the chosen $t$. This is an order of magnitude only, since the prefactor depends on the trap: very narrow wells in one and three dimensions give 0.27 and 0.08 eV. The same factor suggests a second-neighbour hopping of 0.0065 eV, which changes $T$ to 0.98 for $N=3$ and 0.363 for $N=4$. This too is only a scale: the bands of periodic chains of such narrow wells have a ratio of second- to first-neighbour hopping of size 0.08 in one dimension and 0.015 in three, which for $t=0.15$ eV gives $T$ between 0.95 and 1.00 for $N=3$ and between 0.36 and 0.37 for $N=4$. Halving one contact width gives 0.89 and 0.20.

**Electrode band edge.** A level shift from the electrodes can reverse the order of the two cases. Let the electron lie 0.1 eV above the edge of a 4 eV wide electrode band, with $\Gamma$ held at 0.10 eV. Then $\delta=-0.152$ eV, and the computed transmission is 0.098 for three traps and 0.96 for four. Keeping the full $\Sigma$ in $D$ at $x=0$ explains it:

$$T_{\rm odd}=\frac{g^2}{g^2+\delta^2},\qquad T_{\rm even}=\frac{4g^2t^2}{|t^2-\Sigma^2|^2}.$$

The shift detunes the odd chain. For the even chain the chosen numbers happen to give $\delta^2\approx t^2$, so the real part of $t^2-\Sigma^2=t^2-\delta^2+g^2+2ig\delta$ nearly cancels. What is left, $2g|\delta|$, almost equals $2g|t|$, and $T$ is near one. Both values remain independent of length; with identical electrodes, it is perfect odd transmission that needs the absence of a level shift.

**The real oxide.** Defects in SiO2 hold localized charge in a polar, disordered host, and this breaks the assumption of identical, rigid, non-interacting levels. In Gaussian form the repulsion between charges on neighbouring traps is $e^2/(\kappa a)=0.74$ eV for $\kappa=3.9$. For a charge of radius $R=0.25$ nm, a crude choice, the lattice relaxation energy is

$$\lambda=\frac{e^2}{2R}\left(\frac1{2.1}-\frac1{3.9}\right)=0.63\ \mathrm{eV},$$

the difference between electronic and full dielectric screening. Both exceed $t$ and $\Gamma$. For a lattice coordinate $q$ with energy $Kq^2/2+Fq$, the relaxation energy is $\lambda=F^2/2K$, and the classical variance of the level is $F^2k_BT_e/K=2\lambda k_BT_e$. At 300 K this is an rms fluctuation of 0.18 eV. For SiO2 that is an underestimate: its polar vibrations have quanta $\hbar\omega$ of roughly 0.06 and 0.15 eV, well above $k_BT_e=0.026$ eV. The quantum variance $\lambda\hbar\omega\coth(\hbar\omega/2k_BT_e)$, with all the relaxation assigned to one mode or the other, gives about 0.22 or 0.31 eV. Even fluctuations of the classical size, treated as independent and frozen during the passage of an electron, lower the mean transmission at the trap level from 1 to 0.31 for three traps and from 0.36 to 0.25 for four. These numbers depend on the assumed independence: a shift of the same size common to all traps gives 0.47 for both. Freezing them is a rough assumption too, because the transmission delay at the trap level, 14 fs for three uniform traps and 5 fs for four, is not short compared with $1/\omega$, 4 to 11 fs. The spacing is also short: at 1 nm the same rough tunnelling estimate gives $t$ of order $3\times0.043^2\approx0.006$ eV. The parity law is therefore a benchmark for a coherent transport calculation, and these estimates give no ground for reading a trap count from a measured breakdown current.

## Computed values

```
trap hopping t = 0.15 eV, contact width Gamma = 0.10 eV
trap spacing = 0.50 nm
coupling ratio r = Gamma/(2t) = 0.3333
conductance quantum 2e^2/h = 77.481 uS
N=1: T at trap level = 1.000000
N=2: T at trap level = 0.360000
N=3: T at trap level = 1.000000
N=4: T at trap level = 0.360000
N=5: T at trap level = 1.000000
N=6: T at trap level = 0.360000
N=7: T at trap level = 1.000000
N=8: T at trap level = 0.360000
N=3: oxide thickness (N+1)a = 2.0 nm
N=3: G = 77.48 uS, resistance = 12.91 kOhm
N=3: isolated levels (eV): -0.2121 0.0000 0.2121
N=3: unit-peak energies (eV): -0.2062 0.0000 0.2062
N=4: oxide thickness (N+1)a = 2.5 nm
N=4: G = 27.89 uS, resistance = 35.85 kOhm
N=4: isolated levels (eV): -0.2427 -0.0927 0.0927 0.2427
N=4: unit-peak energies (eV): -0.2390 -0.0888 0.0888 0.2390
300 K: kT = 0.0259 eV; thermal mean T for N=3,4,15,16: 0.7379 0.4964 0.5933 0.5919
398 K: kT = 0.0343 eV; thermal mean T for N=3,4,15,16: 0.6736 0.5354 0.5864 0.5863
bias 0.1 V: I/V in units 2e^2/h, N=3,4: 0.8051 0.4143
bias 1.0 V: I/V in units 2e^2/h, N=3,4: 0.0806 0.0457
barrier = 3.0 eV, tunnelling mass = 0.5 m_e
decay constant = 6.275 1/nm, factor per spacing = 0.0434
hopping scale barrier*factor = 0.130 eV
second-neighbour hopping = 0.00651 eV: T for N=3,4 = 0.9833 0.3628
right width halved: T for N=3,4 = 0.8889 0.1994
lead band width = 4.0 eV, energy above edge = 0.1 eV
end-trap level shift = -0.1521 eV: T for N=3,4 = 0.0975 0.9580
dielectric constants: fast = 2.1, static = 3.9
neighbour repulsion (static screening) = 0.738 eV
trap radius = 0.25 nm, lattice relaxation energy = 0.633 eV
thermal level fluctuation (rms, 300 K) = 0.181 eV
contact time hbar/Gamma = 6.58 fs
N=3: mean T with these fluctuations = 0.310 +- 0.001, median = 0.214
N=4: mean T with these fluctuations = 0.251 +- 0.001, median = 0.159
```
